# Where one further defect hop is expected during cooling: a program that tests the result

```python
# Result under test: a defect with hop rate nu*exp(-E/kT), cooled linearly at q,
# makes on average one more hop below T_star, where
#   T_star ~ theta/x,  x = 2*W(sqrt(e*A)/2) - 1,  A = nu*theta/q,  theta = E/k.
# E: barrier (eV), nu: total attempt frequency (Hz), q: cooling rate (K/s),
# W: principal Lambert function. Expected hop counts are integrals over time.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw, expn

k_eV = const.k / const.e
E, nu, q = 1.5, 1e13, 100.0


def rate(T, barrier=E, attempts=nu):
    return attempts * np.exp(-barrier / (k_eV * T))


def cooling_hops(T_start, barrier=E, attempts=nu, cooling=q):
    """Expected hops from T_start down to 0 K, by quadrature over time."""
    return quad(lambda t: rate(T_start - cooling * t, barrier, attempts),
                0, T_start / cooling, epsabs=0, epsrel=1e-10, limit=300)[0]


def temperature_for(hops, barrier=E, attempts=nu, cooling=q):
    th = barrier / k_eV
    return brentq(lambda T: np.log(cooling_hops(T, barrier, attempts, cooling)
                                   / hops), th / 50, th / 12, xtol=1e-9)


def lambert_temperature(barrier, attempts, cooling):
    th = barrier / k_eV
    A = attempts * th / cooling
    return th / (2 * lambertw(np.sqrt(np.e * A) / 2).real - 1)


# Closed forms against time quadrature, over a range of barriers and ramps
for barrier in (0.5, 1.5, 2.5):
    for cooling in (0.01, 100.0, 1e4):
        T_formula = lambert_temperature(barrier, nu, cooling)
        x = barrier / (k_eV * T_formula)
        count = cooling_hops(T_formula, barrier, nu, cooling)
        assert abs(count / (nu * T_formula / cooling * expn(2, x)) - 1) < 1e-7
        scaled = count * cooling * x**2 * np.exp(x) * k_eV / (nu * barrier)
        assert 1 - 2 / x < scaled < 1 - 2 / x + 6 / x**2
        assert 0 < count - 1 < 3 / x**2

theta = E / k_eV
T_star = temperature_for(1.0)
T_lambert = lambert_temperature(E, nu, q)
x_star = theta / T_star
width = q / rate(T_star)
assert abs(T_star - 615) < 2

# Sensitivities against finite differences of the numerical root
d = 1e-3
slope_nu = (temperature_for(1, attempts=nu * np.exp(d))
            - temperature_for(1, attempts=nu * np.exp(-d))) / (2 * d)
slope_q = (temperature_for(1, cooling=q * np.exp(d))
           - temperature_for(1, cooling=q * np.exp(-d))) / (2 * d)
slope_E = (temperature_for(1, barrier=E + d)
           - temperature_for(1, barrier=E - d)) / (2 * d)
assert abs(slope_nu / -width - 1) < 1e-4
assert abs(slope_q / width - 1) < 1e-4
assert abs(slope_E / ((T_star - width) / E) - 1) < 1e-4

# Hopping histories in small time steps: counts and last-hop temperatures
rng = np.random.default_rng(7)
walkers, dt = 20000, 5e-4
hops_below = np.zeros(walkers)
last_hop = np.full(walkers, 700.0)
for T in np.arange(700.0, 450.0, -q * dt):
    jumped = rng.random(walkers) < rate(T) * dt
    last_hop[jumped] = T
    if T < T_star:
        hops_below += jumped
T_median = temperature_for(np.log(2))
T_low = temperature_for(-np.log(0.95))
T_high = temperature_for(-np.log(0.05))
mean_sim, none_sim = hops_below.mean(), np.mean(hops_below == 0)
# tolerances are about four standard errors plus the time-step error
assert abs(mean_sim - 1) < 0.032
assert abs(none_sim - np.exp(-1)) < 0.016
assert abs(np.median(last_hop) - T_median) < 1.0
assert abs(np.mean((last_hop > T_low) & (last_hop < T_high)) - 0.9) < 0.012

# Neglected effects: multiply the rate by a factor and solve again.
# The field acts along the hop axis, without local enhancement, on a defect
# that is free to hop both ways (not one held at an interface).
T_room = 300.0


def corrected_temperature(factor, T_end=T_room):
    def excess(T):
        return np.log(quad(lambda y: rate(y) * factor(y) / q, T_end, T,
                           epsabs=0, epsrel=1e-9, limit=300)[0])
    return brentq(excess, 450, 800)


field_MV_cm, charge, hop_nm, film_nm = 1.0, 2, 0.3, 3.0
saddle_shift = charge * field_MV_cm * 1e8 * hop_nm * 1e-9 / 2
T_field = corrected_temperature(lambda T: np.cosh(saddle_shift / (k_eV * T)))


def quantum_factor(T):
    h = const.h * nu / (const.k * T)
    return np.sinh(h / 2) / np.sin(h / 2)


# quantum factor from explicit level sum and thermally averaged transmission
h_star = const.h * nu / (const.k * T_star)
levels = np.exp(-h_star * (np.arange(200) + 0.5)).sum()
through = quad(lambda y: np.exp(-y) / (1 + np.exp(-2 * np.pi * y / h_star)),
               -40, 60, points=[0], limit=300)[0]
assert abs(through / (h_star * levels) / quantum_factor(T_star) - 1) < 1e-6
T_quantum = corrected_temperature(quantum_factor)
T_cross = const.h * nu / (2 * np.pi * const.k)
assert T_cross < T_room
T_slowing = corrected_temperature(
    lambda T: (T_star - T_room) / (T - T_room), T_end=T_room + 1)
T_six = temperature_for(1, attempts=6 * nu)
T_soft, T_hard = temperature_for(1, barrier=1.4), temperature_for(1, barrier=1.6)
film_hops = (film_nm / hop_nm)**2
T_film = temperature_for(film_hops)
T_anneal, T_service = 1273.0, 358.0
ten_years = 10 * const.Julian_year
T_ten = brentq(lambda T: rate(T) * ten_years - 1, 250, 500)
assert abs(T_ten - theta / np.log(nu * ten_years)) < 1e-6
T_naive = brentq(lambda T: np.log(rate(T)), 400, 800)

print(f"barrier E = {E} eV; attempts nu = {nu:.0e} Hz; cooling q = {q:.0f} K/s")
print(f"theta = E/k = {theta:.1f} K")
print(f"A = nu*theta/q = {nu * theta / q:.4e}")
print(f"Lambert argument sqrt(e*A)/2 = {np.sqrt(np.e*nu*theta/q)/2:.4e}")
print(f"Lambert value W = {(theta / T_lambert + 1) / 2:.4f}")
print(f"x from Lambert formula = {theta / T_lambert:.4f}")
print(f"T_star, Lambert formula = {T_lambert:.2f} K")
print(f"T_star, time quadrature = {T_star:.2f} K = {T_star-273.15:.1f} C")
print(f"formula minus quadrature = {T_lambert - T_star:.3f} K")
print(f"true hop count at Lambert temperature = {cooling_hops(T_lambert):.5f}")
print(f"x at T_star = {x_star:.3f}; 3/x^2 = {3 / x_star**2:.5f}")
print(f"expected hops below 615 K = {cooling_hops(615.0):.4f}")
print(f"hop rate at T_star = {rate(T_star):.3f} per s")
print(f"width w = q/rate = {width:.2f} K; time w/q = {width / q:.3f} s")
print(f"dT_star/dE = {slope_E:.1f} K/eV")
print(f"T_star shift for tenfold q = {temperature_for(1,cooling=10*q)-T_star:.1f} K")
print(f"temperature where rate is 1 per s = {T_naive:.1f} K")
print(f"simulated histories = {walkers}; time step = {dt * 1e3:.1f} ms")
print(f"simulated mean hops below T_star = {mean_sim:.3f}")
print(f"no hop below T_star: simulated {none_sim:.3f}, 1/e = {np.exp(-1):.3f}")
print(f"median last hop: simulated {np.median(last_hop):.1f} K, "
      f"formula {T_median:.1f} K")
print(f"central 90% of last hops: {T_low:.1f} K to {T_high:.1f} K")
print(f"T_star for E = 1.4 eV: {T_soft:.1f} K; for 1.6 eV: {T_hard:.1f} K")
print(f"T_star if nu is per direction, six directions = {T_six:.1f} K")
print(f"field = {field_MV_cm} MV/cm; charge = {charge} e; hop = {hop_nm} nm")
print(f"field lowering at saddle = {saddle_shift:.3f} eV")
print(f"T_star shift from field = {T_field - T_star:.2f} K")
print(f"quantum rate factor at T_star = {quantum_factor(T_star):.4f}")
print(f"T_star shift from quantum motion = {T_quantum - T_star:.2f} K")
print(f"tunnelling crossover temperature = {T_cross:.1f} K")
print(f"T_star shift, ramp q at T_star slowing towards 300 K = {T_slowing-T_star:.2f} K")
print(f"expected hops on linear cooling below 300 K = {cooling_hops(300.0):.1e}")
print(f"expected hops on cooling from {T_anneal:.0f} K = "
      f"{cooling_hops(T_anneal):.2e}")
print(f"film = {film_nm} nm; unbiased hops along normal for rms path of one film = {film_hops:.0f}")
print(f"temperature below which that many hops remain = {T_film:.1f} K")
print(f"hops in ten years at {T_service:.0f} K = "
      f"{rate(T_service) * ten_years:.2f}")
print(f"hops in ten years at 300 K = {rate(300.0) * ten_years:.1e}")
print(f"temperature for one hop in ten years = {T_ten:.1f} K")
print("tests ok")
```

It prints:

```
barrier E = 1.5 eV; attempts nu = 1e+13 Hz; cooling q = 100 K/s
theta = E/k = 17406.8 K
A = nu*theta/q = 1.7407e+15
Lambert argument sqrt(e*A)/2 = 3.4394e+07
Lambert value W = 14.6677
x from Lambert formula = 28.3355
T_star, Lambert formula = 614.31 K
T_star, time quadrature = 614.25 K = 341.1 C
formula minus quadrature = 0.065 K
true hop count at Lambert temperature = 1.00322
x at T_star = 28.338; 3/x^2 = 0.00374
expected hops below 615 K = 1.0378
hop rate at T_star = 4.929 per s
width w = q/rate = 20.29 K; time w/q = 0.203 s
dT_star/dE = 396.0 K/eV
T_star shift for tenfold q = 50.4 K
temperature where rate is 1 per s = 581.5 K
simulated histories = 20000; time step = 0.5 ms
simulated mean hops below T_star = 1.006
no hop below T_star: simulated 0.367, 1/e = 0.368
median last hop: simulated 606.8 K, formula 606.9 K
central 90% of last hops: 559.2 K to 637.3 K
T_star for E = 1.4 eV: 574.6 K; for 1.6 eV: 653.8 K
T_star if nu is per direction, six directions = 579.9 K
field = 1.0 MV/cm; charge = 2 e; hop = 0.3 nm
field lowering at saddle = 0.030 eV
T_star shift from field = -3.31 K
quantum rate factor at T_star = 1.0522
T_star shift from quantum motion = -1.10 K
tunnelling crossover temperature = 76.4 K
T_star shift, ramp q at T_star slowing towards 300 K = -1.45 K
expected hops on linear cooling below 300 K = 3.2e-14
expected hops on cooling from 1273 K = 9.43e+06
film = 3.0 nm; unbiased hops along normal for rms path of one film = 100
temperature below which that many hops remain = 723.8 K
hops in ten years at 358 K = 2.41
hops in ten years at 300 K = 2.0e-04
temperature for one hop in ten years = 351.6 K
tests ok
```
